# Electron penetration correction to the quadrupole interaction

Dear colleague,

A field gradient computed with the operator $1/r^3$ treats the nucleus as a point. I derive here the relative change in your quadrupole coupling constant when the nucleus has a radius $R$ and the electrons enter it. The change has two sources, the altered quadrupole operator and the altered electronic wave function, and I shall show that, at leading order in $R$ and for each of the three pairs of spinors treated below, both scale with the same power of $R$. I then evaluate the result for a model of $^{127}$I in HI.

## Premises

I use SI units. The elementary charge is $e>0$, the electron mass is $m_e$, the fine-structure constant is $\alpha$, and the Bohr radius is $a_0=\hbar/(m_ec\alpha)$.

**Premise 1.** The nucleus is fixed at the origin, has spin $I\ge1$, and carries its whole charge on a sphere of radius $R$. In the substate $M_I=I$ along $z$, its surface charge density is

$$\Sigma(\theta)=\frac{e}{4\pi R^2}\left[Z+\frac{5Q}{2R^2}P_2(\cos\theta)\right],\tag{1}$$

where $P_2$ is the Legendre polynomial. The average of $P_2$ over the sphere is zero and that of $P_2^2$ is $1/5$. The total charge is therefore $Ze$, and $\int(3z^2-r^2)\,\Sigma\,dS=eQ$, which makes $Q$ the spectroscopic quadrupole moment.

**Premise 2.** The electrons are independent Dirac particles. The monopole part of the nuclear potential enters their wave equation, and the quadrupole part is treated in first-order perturbation theory.

**Premise 3.** A valence electron is modelled by a solution with zero binding energy, $E=m_ec^2$, in the unscreened monopole field. These solutions are not square integrable. I normalise them by giving the large component the same amplitude of oscillation at large $r$ for every angular momentum and every $R$. The remaining common factor cancels from all relative corrections.

The dimensionless charge, distance and nuclear radius are

$$\zeta=Z\alpha,\qquad \rho=\frac{Zr}{a_0},\qquad \xi=\frac{ZR}{a_0}.$$

I take $0<\zeta^2<15/16$, a range that includes every element from hydrogen to bismuth.

## The operator inside the nucleus

Let $r_<$ and $r_>$ be the smaller and the larger of $r$ and $R$, and let $\omega$ be the angle between the electron position $\mathbf r$ and a point $\mathbf r'$ on the nuclear surface. The Laplace expansion reads

$$\frac1{|\mathbf r-\mathbf r'|}=\sum_{L=0}^\infty\frac{r_<^L}{r_>^{L+1}}P_L(\cos\omega).$$

By the addition theorem, the average of $P_L(\cos\omega)P_2(\cos\theta')$ over the directions of $\mathbf r'$ is $P_2(\cos\theta)/5$ for $L=2$ and zero for other $L$. Integration over the charge (1) then gives the potential energy of an electron,

$$V=-\frac{e^2}{4\pi\varepsilon_0}\left[\frac Z{r_>}+\frac Q2\,U(r)\,P_2(\cos\theta)\right],\tag{2}$$

with the radial operator

$$U(r)=\frac{r_<^2}{R^2r_>^3}=\begin{cases}r^2/R^5,& r<R,\\ 1/r^3,& r>R.\end{cases}\tag{3}$$

Thus $U$ is continuous, reaches its maximum $1/R^3$ at the surface, and falls to zero at the centre.

For an electronic state with axial symmetry about $z$, the first-order energy of the quadrupole term is $eQq/4$, where

$$q=-\frac{2e}{4\pi\varepsilon_0}\Big\langle\sum_iU(r_i)P_2(\cos\theta_i)\Big\rangle\tag{4}$$

and the sum runs over the electrons. With $1/r^3$ in place of $U$, this is the electronic field gradient at the origin. By the Wigner–Eckart theorem, $Q$ fixes all five components of the nuclear quadrupole tensor. All five reside at the radius $R$ and so acquire the same function $U$. The dependence of the interaction on the nuclear spin is therefore unchanged, and penetration enters your spectrum through the value of the coupling constant $\chi=eQq/h$.

## Reduction to a radial integral

I write a Dirac spinor as

$$\psi_{\kappa m}=\frac1r\begin{pmatrix}G\,\Omega_{\kappa m}\\ iF\,\Omega_{-\kappa m}\end{pmatrix},$$

with real radial functions $G$ (large) and $F$ (small). Here $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. The spherical spinors obey $\Omega_{-\kappa m}=-(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\Omega_{\kappa m}$.

The matrix $\boldsymbol\sigma\cdot\hat{\mathbf r}$ is Hermitian, commutes with $P_2$ and squares to one. The large and small components consequently have the same angular matrix element. An element of $UP_2$ between spinors 1 and 2 is the product of $\langle\Omega_{\kappa_1m}|P_2|\Omega_{\kappa_2m}\rangle$, a common constant, and the radial integral

$$A=\int_0^\xi(G_1G_2+F_1F_2)\frac{\rho^2}{\xi^5}\,d\rho+\int_\xi^\infty(G_1G_2+F_1F_2)\frac{d\rho}{\rho^3}.\tag{5}$$

I call its point-nucleus value $A_0$ and define the penetration correction as $\delta=A/A_0-1$.

Because $P_2$ has rank 2 and even parity, the angular factor vanishes unless $l_1+l_2$ is even and $|j_1-j_2|\le2\le j_1+j_2$. Two spinors with $j=\frac12$ therefore do not couple. I treat the two allowed pairs with the smallest $j_1+j_2$, which I call mixed, and one diagonal pair:

- $p_{1/2}$–$p_{3/2}$, with $(\kappa_1,\kappa_2)=(1,-2)$;
- $s_{1/2}$–$d_{3/2}$, with $(\kappa_1,\kappa_2)=(-1,2)$;
- $p_{3/2}$–$p_{3/2}$, with $(\kappa_1,\kappa_2)=(-2,-2)$.

For each pair I define

$$\gamma_i=\sqrt{\kappa_i^2-\zeta^2},\qquad \nu=\gamma_1+\gamma_2,\qquad \Delta=\gamma_2-\gamma_1,\qquad d=\nu\Delta=\kappa_2^2-\kappa_1^2.$$

The derivation will need $\nu>2$ and $0\le\Delta<2$. For the mixed pairs, $\nu$ decreases with $\zeta$ and reaches 2 at $\zeta^2=15/16$. Below that value $\nu>2$ and $\Delta=3/\nu<3/2$. For the diagonal pair, $\nu>2\sqrt3$ and $\Delta=0$. Both conditions thus hold throughout the stated range.

## The point nucleus

In the monopole potential $V_0=-\zeta\hbar c/r_>$, the radial Dirac equations are

$$\frac{dG}{dr}+\frac\kappa rG=\frac{E-V_0+m_ec^2}{\hbar c}F,\qquad \frac{dF}{dr}-\frac\kappa rF=-\frac{E-V_0-m_ec^2}{\hbar c}G.$$

I set $E=m_ec^2$, use $m_ec/\hbar=Z/(\zeta a_0)$, and write $\rho_>$ for the larger of $\rho$ and $\xi$. This gives

$$\frac{dG}{d\rho}+\frac\kappa\rho G=\left(\frac2\zeta+\frac\zeta{\rho_>}\right)F,\qquad \frac{dF}{d\rho}-\frac\kappa\rho F=-\frac\zeta{\rho_>}G.\tag{6}$$

Outside the nucleus $\rho_>=\rho$. Put $D=\rho\,d/d\rho$ and $F=\zeta u$. The second equation then expresses $G$ through $u$, and the first becomes $(\kappa^2-D^2)u=(2\rho+\zeta^2)u$. Hence

$$F=\zeta u,\qquad G=(\kappa-D)u,\qquad D^2u=(\gamma^2-2\rho)u.\tag{7}$$

With $y=\sqrt{8\rho}$ we have $D=\frac12y\,d/dy$, and the last equation is Bessel's equation of order $2\gamma$. For a point nucleus I take the solution that vanishes at the origin:

$$u=J_{2\gamma}(y),\qquad G=(\kappa-\gamma)J_{2\gamma}(y)+\tfrac12y\,J_{2\gamma+1}(y).$$

At large $y$, $G$ oscillates with the amplitude $\sqrt{y/2\pi}$ for every $\kappa$, as Premise 3 requires.

Near the origin $u\simeq(2\rho)^\gamma/\Gamma(2\gamma+1)$ and $G\simeq(\kappa-\gamma)u$. The radial density of a pair therefore starts as

$$G_1G_2+F_1F_2\simeq N\,B(\gamma_1,\gamma_2)\,\rho^\nu,\tag{8}$$

where

$$N=\frac{2^\nu}{\Gamma(2\gamma_1+1)\Gamma(2\gamma_2+1)},\qquad B(a_1,a_2)=(\kappa_1-a_1)(\kappa_2-a_2)+\zeta^2.$$

The integral $A_0$ converges at the origin because $\nu>2$. It converges at infinity because the density grows no faster than $\rho^{1/2}$.

To evaluate it I use the Weber–Schafheitlin integral. In the present variables, and for $0<n<\nu$, it reads

$$M_n=\int_0^\infty\frac{u_1u_2}{\rho^{n+1}}\,d\rho=\frac{2^n\,(2n)!\;\Gamma(\nu-n)}{\Gamma(\nu+n+1)\,\Gamma(n+1+\Delta)\,\Gamma(n+1-\Delta)}.\tag{9}$$

With $t=\gamma_1^2+\gamma_2^2$, the recurrence of the gamma function gives

$$\frac{M_1}{M_2}=\frac{(\nu^2-4)(4-\Delta^2)}{24}=\frac{8t-d^2-16}{24}.$$

Let $\mathcal L[f]=\int_0^\infty f\rho^{-3}d\rho$, so that $\mathcal L[u_1u_2]=M_2$ and $\mathcal L[\rho u_1u_2]=M_1$. Integration by parts gives $\mathcal L[Df]=2\mathcal L[f]$ whenever $f/\rho^2$ vanishes at both ends. This holds for the three functions $u_1u_2$, $u_1Du_2-u_2Du_1$ and $D(u_1u_2)$, which vanish at least as $\rho^\nu$ at the origin and are bounded at infinity. By Eq. (7), the derivatives of the last two are

$$D(u_1Du_2-u_2Du_1)=d\,u_1u_2,\qquad D^2(u_1u_2)=2\,Du_1Du_2+(t-4\rho)u_1u_2.$$

Applying the rule to the three functions in turn, I find

$$\mathcal L[u_1Du_2+u_2Du_1]=2M_2,\qquad \mathcal L[u_1Du_2-u_2Du_1]=\tfrac12d\,M_2,$$

$$\mathcal L[Du_1Du_2]=\left(2-\tfrac12t\right)M_2+2M_1.$$

The density is $(\kappa_1\kappa_2+\zeta^2)u_1u_2-\kappa_1u_1Du_2-\kappa_2u_2Du_1+Du_1Du_2$, so each of its terms now has a known integral. Inserting $M_1/M_2$ and $t=\kappa_1^2+\kappa_2^2-2\zeta^2$ yields

$$A_0=M_2\left[\kappa_1\kappa_2-\kappa_1-\kappa_2+\frac{(\kappa_2-\kappa_1)d}4-\frac{d^2}{12}+\frac{\kappa_1^2+\kappa_2^2+4}6+\frac{2\zeta^2}3\right].\tag{10}$$

The bracket equals $-\frac52+\frac23\zeta^2$ for $p_{1/2}$–$p_{3/2}$, $\frac23\zeta^2$ for $s_{1/2}$–$d_{3/2}$, and $10+\frac23\zeta^2$ for $p_{3/2}$–$p_{3/2}$. None of these vanishes in the stated range, so $\delta$ is defined for all three pairs.

## Changing the operator alone

As a first step, keep the point-nucleus functions and replace $1/r^3$ by $U$. The integrand then changes within $\rho<\xi$, where Eq. (8) applies as $\xi\to0$. With $x=\rho/\xi=r/R$, the change of the integral is

$$N\,B(\gamma_1,\gamma_2)\,\xi^{\nu-2}\int_0^1x^\nu\left(x^2-x^{-3}\right)dx=N\,K_{\rm op}\,\xi^{\nu-2}.$$

The integral over $x$ equals $1/(\nu+3)-1/(\nu-2)$, so that

$$K_{\rm op}=-\frac{5\,B(\gamma_1,\gamma_2)}{(\nu+3)(\nu-2)},\qquad \delta_{\rm op}=\frac{N K_{\rm op}}{A_0}\,\xi^{\nu-2}.\tag{11}$$

You can read the exponent from the factors: the density supplies $R^\nu$, the operator supplies $R^{-3}$, and the width of the region supplies $R$.

## Changing the wave functions

The charge that alters the quadrupole operator also makes the monopole potential constant inside the sphere. For $x<1$, Eq. (6) becomes

$$\frac{dG}{dx}+\frac\kappa xG=\frac{k^2}\zeta F,\qquad \frac{dF}{dx}-\frac\kappa xF=-\zeta G,\qquad k^2=\zeta^2+2\xi.$$

Let $s$ be the sign of $\kappa$, and let $\bar l=l-s$. The spherical Bessel functions satisfy

$$\left(\frac d{dx}+\frac\kappa x\right)xj_l(kx)=sk\,xj_{\bar l}(kx),\qquad \left(\frac d{dx}-\frac\kappa x\right)xj_{\bar l}(kx)=-sk\,xj_l(kx).$$

The solution regular at the centre is therefore

$$G=sk\,u_R\,\frac{xj_l(kx)}{j_{\bar l}(k)},\qquad F=\zeta\,u_R\,\frac{xj_{\bar l}(kx)}{j_{\bar l}(k)},\tag{12}$$

with a constant $u_R$.

The potential is finite at the surface, so $G$ and $F$ are continuous there. Continuity of $F$ identifies $u_R$ with the surface value of the exterior function $u$. Continuity of $G=(\kappa-D)u$ then fixes the logarithmic derivative of $u$:

$$\lambda=\frac{Du}{u}\bigg|_{\rho=\xi}=\kappa-sk\,\frac{j_l(k)}{j_{\bar l}(k)}.\tag{13}$$

To meet this condition, the exterior solution must in general contain the Bessel function of the second kind. I write

$$u=\cos\eta\;J_{2\gamma}(y)+\sin\eta\;Y_{2\gamma}(y),\qquad \tan\eta=-\frac{(D-\lambda)J_{2\gamma}}{(D-\lambda)Y_{2\gamma}}\bigg|_{\rho=\xi},\tag{14}$$

with $|\eta|<\pi/2$. The angle $\eta$ shifts the phase at large $y$ and preserves the amplitude, in accord with Premise 3. Equations (7) and (12)–(14) determine the integral (5) at finite $\xi$.

Now let $\xi\to0$ at fixed $\zeta$, so that $k\to\zeta$. At small argument $Y_{2\gamma}\simeq-\Gamma(2\gamma)(2\rho)^{-\gamma}/\pi$, and the exterior function near the nucleus takes the form

$$u\simeq\frac{(2\xi)^\gamma}{\Gamma(2\gamma+1)}\left(x^\gamma+b\,x^{-\gamma}\right),\qquad b=\frac{\gamma-\lambda}{\gamma+\lambda}.\tag{15}$$

The value of $b$ follows from Eq. (13), which here reads $\gamma(1-b)/(1+b)=\lambda$, with $\lambda$ evaluated at $k=\zeta$. The denominator $\gamma+\lambda$ is positive, because $\lambda$ is the logarithmic derivative at $x=1$ of $xj_{\bar l}(\zeta x)$, a function that is positive and rising for $0<\zeta x<\pi/2$. Comparison of Eqs. (14) and (15) gives

$$\tan\eta\simeq-\frac{\pi b\,(2\xi)^{2\gamma}}{\Gamma(2\gamma)\,\Gamma(2\gamma+1)}.$$

The phase shift thus goes to zero with the radius, whereas $b$ does not depend on the radius. Within a few radii of the centre, the relative change of the wave function stays finite as the nucleus shrinks, and it must be included in the leading term of $\delta$.

## The leading power of the radius

I split the difference $A-A_0$ at a small fixed distance $\rho_c>\xi$. Beyond $\rho_c$, the functions differ from those of the point nucleus by terms of order $\eta_1$ and $\eta_2$, and the integrals converge. That region contributes a term of order $\xi^{2\gamma_1}$, since $\gamma_1\le\gamma_2$. Its ratio to $\xi^{\nu-2}$ is of order $\xi^{2-\Delta}$, which tends to zero because $\Delta<2$.

Below $\rho_c$, the power forms (8) and (15) hold with errors that vanish with $\rho_c$. I take $\xi\to0$ first, which sends the upper limit $x=\rho_c/\xi$ to infinity, and then let $\rho_c\to0$. Every remaining contribution carries the factor $N\xi^{\nu-2}$, and I list the coefficients of this factor.

**The interior of the finite nucleus.** Equation (15) gives $u_R\simeq(1+b)(2\xi)^\gamma/\Gamma(2\gamma+1)$. Inserting the functions (12) into the first integral of Eq. (5) gives the coefficient

$$K_{\rm in}=\frac{\zeta^2(1+b_1)(1+b_2)}{j_{\bar l_1}(\zeta)\,j_{\bar l_2}(\zeta)}\int_0^1x^4\left[s_1s_2\,j_{l_1}(\zeta x)j_{l_2}(\zeta x)+j_{\bar l_1}(\zeta x)j_{\bar l_2}(\zeta x)\right]dx.\tag{16}$$

**The same region for the point nucleus.** This part of $A_0$ has to be subtracted. By Eq. (8) it contributes $-B(\gamma_1,\gamma_2)/(\nu-2)$.

**The exterior.** The operator $\kappa-D$ multiplies $x^{\pm\gamma}$ by $\kappa\mp\gamma$. In units of $N\xi^\nu$, the density formed from Eq. (15) is therefore

$$B(\gamma_1,\gamma_2)x^\nu+b_1B(-\gamma_1,\gamma_2)x^{\Delta}+b_2B(\gamma_1,-\gamma_2)x^{-\Delta}+b_1b_2B(-\gamma_1,-\gamma_2)x^{-\nu}.$$

The first term is the point-nucleus density and cancels in $A-A_0$. The other three are multiplied by $x^{-3}$ and integrated from 1 to infinity. Their powers of $x$ give $1/(2-\Delta)$, $1/(2+\Delta)$ and $1/(\nu+2)$, where the first integral converges because $\Delta<2$.

The sum of all contributions is

$$K=K_{\rm in}-\frac{B(\gamma_1,\gamma_2)}{\nu-2}+\frac{b_1B(-\gamma_1,\gamma_2)}{2-\Delta}+\frac{b_2B(\gamma_1,-\gamma_2)}{2+\Delta}+\frac{b_1b_2B(-\gamma_1,-\gamma_2)}{\nu+2}.\tag{17}$$

Dividing by $A_0$, I arrive at the penetration correction:

$$\boxed{\;\delta\simeq C\left(\frac{ZR}{a_0}\right)^{\gamma_1+\gamma_2-2},\qquad C=\frac{NK}{A_0}\;}\tag{18}$$

This is the leading term as $ZR/a_0\to0$ at fixed $Z\alpha$, for the three listed pairs and under Premises 1–3. The change of the wave functions leaves the exponent of Eq. (11) intact and replaces $K_{\rm op}$ by $K$.

## The three pairs compared

Expanding the square roots in $\zeta$ gives the exponents

$$\nu-2=1-\tfrac34\zeta^2+O(\zeta^4)\quad\text{(mixed)},\qquad \nu-2=2-\tfrac12\zeta^2+O(\zeta^4)\quad\text{(diagonal)}.$$

For small $\zeta$, the leading term is thus roughly linear in $R$ for $p_{1/2}$–$p_{3/2}$ and $s_{1/2}$–$d_{3/2}$, and roughly quadratic for $p_{3/2}$–$p_{3/2}$.

For the coefficients I use $\gamma\simeq|\kappa|-\zeta^2/(2|\kappa|)$ and $j_l(z)\simeq z^l/(2l+1)!!$. Equation (13) then gives $\lambda\simeq1-\zeta^2/3$ for $p_{1/2}$, $\lambda\simeq3$ for $p_{3/2}$, $\lambda\simeq2$ for $s_{1/2}$, and $\lambda\simeq2-\zeta^2/5$ for $d_{3/2}$. The table collects the resulting leading terms at small $\zeta$. A zero marks a term of higher order in $\zeta$ than $K$, and the fifth term of Eq. (17) is of higher order for all three pairs.

| Quantity | $p_{1/2}$–$p_{3/2}$ | $s_{1/2}$–$d_{3/2}$ | $p_{3/2}$–$p_{3/2}$ |
|---|---|---|---|
| $b_1$ | $-\zeta^2/12$ | $-1/3$ | $-1/5$ |
| $b_2$ | $-1/5$ | $-\zeta^2/80$ | $-1/5$ |
| $K_{\rm in}$ | $-8\zeta^2/105$ | $4\zeta^2/105$ | $16/7$ |
| second term of $K$ | $\zeta^2$ | $-\zeta^2/2$ | $-8$ |
| third term of $K$ | $2\zeta^2/3$ | $-\zeta^2/3$ | $0$ |
| fourth term of $K$ | $-\zeta^2/15$ | $\zeta^2/30$ | $0$ |
| $K$ | $32\zeta^2/21$ | $-16\zeta^2/21$ | $-40/7$ |
| $K_{\rm op}$ | $5\zeta^2/6$ | $-5\zeta^2/12$ | $-40/7$ |
| $N$ | $1/6$ | $1/6$ | $1/36$ |
| $A_0$ | $-1/3$ | $4\zeta^2/45$ | $1/3$ |
| $C$ | $-16\zeta^2/21$ | $-10/7$ | $-10/21$ |

All three coefficients $C$ are negative in this limit, so penetration reduces the magnitude of each radial integral. For both mixed pairs $K/K_{\rm op}$ tends to $64/35$, while for the diagonal pair it tends to one. The operator change alone therefore misses part of the leading coefficient of the mixed pairs even at small nuclear charge.

The nearly linear term of the $p_{1/2}$–$p_{3/2}$ element is a relativistic effect, since its coefficient vanishes as $\zeta^2$. At $\zeta=0$ the small components vanish, and the point-nucleus large components reduce to $+\frac12yJ_3(y)$ for $p_{1/2}$ and $-\frac12yJ_3(y)$ for $p_{3/2}$. They start as $\pm\frac23\rho^2$, and the operator change gives $3\cdot\frac49\left(\frac17-\frac12\right)\xi^2=-\frac{10}{21}\xi^2$ for either $p$ pair. For $s_{1/2}$–$d_{3/2}$, both $K$ and the $A_0$ of Premise 3 are proportional to $\zeta^2$, which is why their ratio stays finite.

## What your coupling constant inherits

For a state built from the spinors of Premise 3, Eq. (4) makes $q$ a linear combination $\sum_pc_pA_p$ over all allowed pairs $p$ of the spinors that occur in it. The coefficients $c_p$ contain the angular elements and the composition of the orbitals. As a further premise, I hold that composition fixed when $R$ changes. If $\chi_0$ is the point-nucleus coupling constant, then

$$\chi=\chi_0(1+\delta_\chi),\qquad \delta_\chi=\sum_pw_p\delta_p,\qquad w_p=\frac{c_pA_{0,p}}{\sum_{p'}c_{p'}A_{0,p'}},\tag{19}$$

provided the denominator is not zero.

If you divide a coupling constant by the point-nucleus gradient, you therefore obtain $Q(1+\delta_\chi)$ in place of $Q$. For two isotopes in the same electronic state, the ratio of the coupling constants is the ratio of the moments multiplied by the ratio of their factors $1+\delta_\chi$. In a state built from $p_{1/2}$ and $p_{3/2}$ spinors, the allowed pairs are $p_{1/2}$–$p_{3/2}$ and $p_{3/2}$–$p_{3/2}$. Equation (18) applies to both, so the dependence of that factor on the radius is, at leading order,

$$\frac{d\delta_\chi}{d\ln R}=\sum_pw_p(\nu_p-2)\,\delta_p.\tag{20}$$

## Illustration: $^{127}$I in HI

I model the molecule by an iodine $5p$ shell that is full except for a fractional hole in the $5p\sigma$ orbital along the bond axis $z$. The hole is shared equally between $m=\pm\frac12$, its radial functions are those of Premise 3, and it is the model's sole source of field gradient. A filled subshell has an isotropic density and contributes nothing to Eq. (4).

With Condon–Shortley phases and spin states $\uparrow$ and $\downarrow$, the spherical spinors for $m=\frac12$ are

$$\Omega_{p_{3/2}}=\sqrt{\tfrac23}\,Y_{10}\uparrow+\sqrt{\tfrac13}\,Y_{11}\downarrow,\qquad \Omega_{p_{1/2}}=-\sqrt{\tfrac13}\,Y_{10}\uparrow+\sqrt{\tfrac23}\,Y_{11}\downarrow.$$

The mean value of $P_2$ is $2/5$ in the spherical harmonic $Y_{10}$ and $-1/5$ in $Y_{11}$. The angular elements are therefore $1/5$ for $p_{3/2}$–$p_{3/2}$, $-\sqrt2/5$ for $p_{1/2}$–$p_{3/2}$, and zero for $p_{1/2}$–$p_{1/2}$.

I reverse the sign of the $p_{3/2}$ radial functions, so that both large components have the same limit at $\zeta=0$. The mixed radial integral then becomes $-A^{\rm mix}$, where $A^{\rm mix}$ is the $p_{1/2}$–$p_{3/2}$ integral as defined above. I take the $\sigma$ spinor to be $\sqrt{2/3}\,\psi_{p_{3/2}}-\sqrt{1/3}\,\psi_{p_{1/2}}$, whose angular part reduces to $Y_{10}\uparrow$ in that limit. Its expectation value of $UP_2$, shared by its time-reversed partner, is proportional to

$$\frac23\cdot\frac15\,A^{\rm diag}+2\cdot\frac{\sqrt2}3\cdot\frac{\sqrt2}5\left(-A^{\rm mix}\right)=\frac2{15}\left(A^{\rm diag}-2A^{\rm mix}\right).$$

The size of the hole cancels from the weights in Eq. (19), which are

$$w_{\rm mix}=\frac{-2A_0^{\rm mix}}{A_0^{\rm diag}-2A_0^{\rm mix}},\qquad w_{\rm diag}=1-w_{\rm mix}.$$

For iodine $Z$ = 53, and I assume a shell radius $R$ = 6 fm as a parameter of the model. Then $\zeta$ = 0.3868 and $\xi$ = 0.00601, while $\gamma$ = 0.9222 for $p_{1/2}$ and $\gamma$ = 1.962 for $p_{3/2}$. The last row of the table comes from numerical quadrature of Eq. (5) with the functions (12)–(14), without expansion in $\xi$.

| Quantity | $p_{1/2}$–$p_{3/2}$ | $p_{3/2}$–$p_{3/2}$ |
|---|---|---|
| exponent $\nu-2$ | 0.884 | 1.92 |
| $A_0$, Eq. (10) | −0.407 | 0.376 |
| weight $w$ | 0.684 | 0.316 |
| $K/K_{\rm op}$ | 1.79 | 1.02 |
| $C$, Eq. (18) | −0.132 | −0.530 |
| $\delta_{\rm op}$, Eq. (11) | −8.05 × 10⁻⁴ | −2.78 × 10⁻⁵ |
| $\delta$, Eq. (18) | −0.00144 | −2.82 × 10⁻⁵ |
| $\delta$, quadrature | −0.00148 | −2.81 × 10⁻⁵ |

For both pairs the power law agrees with the quadrature to within a tenth. The mixed correction is 51 times the diagonal one and supplies 99.1 % of the weighted sum. Equations (18) and (19) give $\delta_\chi$ = −9.92 × 10⁻⁴, of which the operator change alone accounts for 56 %. The quadrature gives $\delta_\chi$ = −0.00102.

To put this on your frequency scale, I assume a round point-nucleus coupling of magnitude $|\chi_0|$ = 2 GHz, so that the following shifts are those of the model. By Eq. (20), an increase of the radius by 1 % lowers $|\chi|$ by 18 kHz. The whole penetration correction lowers $|\chi|$ by 1.98 MHz according to the power law, and by 2.04 MHz according to the quadrature.